# Diffusivity of an overdamped adatom in a cosine potential: test program

```python
"""
Result under test: an overdamped adatom in V(x) = A cos(2 pi x/a) has the
long-time diffusivity D = D0 / I0(z)^2, with z = A/kT and D0 = kT/zeta.
zeta: friction coefficient; barrier = 2A; I0, I1: modified Bessel functions.
Reduced units in the functions: theta = 2 pi x/a, energies in kT, D0 = 1.
Straightened coordinate: u(theta), with du/dtheta proportional to exp(V/kT).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.special import i0, i1

GRID = 512
theta = 2 * np.pi * np.arange(GRID) / GRID
NMAX = 24
modes = np.arange(-NMAX, NMAX + 1)


def multiplication_matrix(values):
    """Fourier matrix of multiplication by a periodic function."""
    coefficients = np.fft.fft(values) / GRID
    return coefficients[(modes[:, None] - modes[None, :]) % GRID]


def cell_average_diffusivity(z):
    """1 / (<exp(V/kT)> <exp(-V/kT)>) by quadrature over one cell."""
    v = z * np.cos(theta)
    return 1 / (np.mean(np.exp(v)) * np.mean(np.exp(-v)))


def density_wave_diffusivity(z, eps=0.0):
    """D from the decay rate D k^2 of long density waves.
    Local friction is proportional to 1 + eps cos(theta)."""
    local_d = multiplication_matrix(1 / (1 + eps * np.cos(theta)))
    slope = multiplication_matrix(-z * np.sin(theta))

    def rate_over_k2(k):
        derivative = 1j * np.diag(modes + k)
        operator = derivative @ local_d @ (derivative + slope)
        return np.min(np.abs(np.linalg.eigvals(operator))) / k**2

    return (4 * rate_over_k2(0.02) - rate_over_k2(0.04)) / 3


def inertial_ratio(z, damping, levels=24):
    """D/D0 with inertia, from the Klein-Kramers equation.
    damping = (friction rate) * (a/2 pi) / (thermal velocity)."""
    derivative = 1j * np.diag(modes)
    slope = multiplication_matrix(-z * np.sin(theta))
    lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
    operator = (np.kron(lower, derivative - slope)
                + np.kron(lower.T, derivative)
                - damping * np.kron(np.diag(np.arange(levels)),
                                    np.eye(len(modes))))
    source = np.zeros(len(operator), complex)
    source[len(modes) + NMAX] = -1
    # The constant function is a null vector: remove it and its equation.
    keep = np.arange(len(operator)) != NMAX
    solution = np.zeros(len(operator), complex)
    solution[keep] = np.linalg.solve(operator[np.ix_(keep, keep)],
                                     source[keep])
    first_level = solution[len(modes):2 * len(modes)]
    weight = np.exp(-z * np.cos(theta))
    rho = np.fft.fft(weight / weight.mean()) / GRID
    return damping * np.real(np.sum(rho[(-modes) % GRID] * first_level))


def surface_diffusivity(potential, direction, nmax=10):
    """D/D0 on a hexagonal surface; potential(s, t) is in units of kT,
    s and t being the phases along two reciprocal vectors at 120 degrees."""
    m = 64
    phase = 2 * np.pi * np.arange(m) / m
    s, t = np.meshgrid(phase, phase, indexing="ij")
    w = np.fft.fft2(np.exp(-potential(s, t))) / m**2
    pairs = np.array([(i, j) for i in range(-nmax, nmax + 1)
                      for j in range(-nmax, nmax + 1) if (i, j) != (0, 0)])
    vectors = pairs @ np.array([[1.0, 0.0], [-0.5, np.sqrt(3) / 2]])
    diff = (pairs[:, None, :] - pairs[None, :, :]) % m
    matrix = w[diff[..., 0], diff[..., 1]] * (vectors @ vectors.T)
    along = vectors @ np.array(direction)
    w_plus = w[pairs[:, 0] % m, pairs[:, 1] % m]
    w_minus = w[(-pairs[:, 0]) % m, (-pairs[:, 1]) % m]
    chi = np.linalg.solve(matrix, 1j * along * w_plus)
    return np.real(1 + np.sum(w_minus * 1j * along * chi) / w[0, 0])


def kramers_diffusivity(z):
    """Hopping estimate: squared period times the one-way escape rate."""
    h = 1e-3

    def curvature(x):
        return z * (np.cos(x + h) - 2 * np.cos(x) + np.cos(x - h)) / h**2

    rate = np.sqrt(curvature(np.pi) * -curvature(0.0)) / (2 * np.pi)
    return (2 * np.pi)**2 * rate * np.exp(-2 * z)


def straightened(z):
    """Returns the function u(theta) and the largest |u - theta|."""
    x = np.linspace(0, 2 * np.pi, 4001)
    u = cumulative_trapezoid(np.exp(z * np.cos(x)), x, initial=0)
    u *= 2 * np.pi / u[-1]
    shift = u - x
    return (lambda y: y + np.interp(y % (2 * np.pi), x, shift),
            np.max(np.abs(shift)))


# ---- the formula against the decay of density waves
print("D/D0: z, formula, density-wave decay")
for z_test in (0.5, 1.0, 2.0, 5.0):
    formula = 1 / i0(z_test)**2
    wave = density_wave_diffusivity(z_test)
    assert abs(wave / formula - 1) < 1e-4
    assert abs(cell_average_diffusivity(z_test) / formula - 1) < 1e-10
    print(f"  {z_test:.1f}  {formula:.6f}  {wave:.6f}")

# ---- low and high barriers
assert abs(density_wave_diffusivity(0.1) - (1 - 0.1**2 / 2)) < 1e-4
z_high = 40.0
hop_ratio = cell_average_diffusivity(z_high) / kramers_diffusivity(z_high)
assert abs(hop_ratio - (1 - 1 / (4 * z_high))) < 0.2 / z_high**2

# ---- Langevin simulation from an equilibrium start
rng = np.random.default_rng(7)
z_sim, dt, steps, walkers = 1.5, 0.005, 4000, 20000
start = rng.vonmises(np.pi, z_sim, walkers)
x = start.copy()
for _ in range(steps):
    x += z_sim * np.sin(x) * dt
    x += np.sqrt(2 * dt) * rng.standard_normal(walkers)
u_of, delta_sim = straightened(z_sim)
dx, du = x - start, u_of(x) - u_of(start)
duration = steps * dt
d_sim = np.mean(du**2) / (2 * duration)
d_err = np.std(du**2) / np.sqrt(walkers) / (2 * duration)
d_formula = 1 / i0(z_sim)**2
# 1 percent is allowed for the finite time step, the rest is sampling error
assert abs(d_sim - d_formula) < 4.5 * d_err + 0.01 * d_formula
rms_x, rms_u = np.sqrt(np.mean(dx**2)), np.sqrt(np.mean(du**2))
assert abs(rms_x - rms_u) <= 2 * delta_sim
right = np.sin(start) > 0        # started on the right flank of a barrier
count = np.sqrt(right.sum())
mean_x, err_x = dx[right].mean(), dx[right].std() / count
mean_u, err_u = du[right].mean(), du[right].std() / count
assert mean_x > 5 * err_x and abs(mean_u) < 4.5 * err_u + 0.01
print(f"Simulation, z = {z_sim}, {walkers} walkers")
print(f"  D/D0 from u: {d_sim:.4f} +- {d_err:.4f}")
print(f"  D/D0 formula: {d_formula:.4f}")
print(f"  right-flank mean shift of x: {mean_x:.3f} +- {err_x:.3f} rad")
print(f"  right-flank mean shift of u: {mean_u:.3f} +- {err_u:.3f} rad")

# ---- worked example: N adatom under an In film on GaN(0001), rough inputs
barrier_eV, period_nm, temp_K, d0_cm2s = 0.50, 0.32, 850.0, 5e-5
mass_u, terrace_nm = 14.007, 50.0
kT_eV = const.k * temp_K / const.e
amp_eV = barrier_eV / 2
z = amp_eV / kT_eV
ratio = 1 / i0(z)**2
assert abs(density_wave_diffusivity(z) / ratio - 1) < 1e-4
d_cm2s = d0_cm2s * ratio
hop_rate = 2 * d_cm2s / (period_nm * 1e-7)**2
terrace_time = (terrace_nm * 1e-7)**2 / (2 * d_cm2s)
delta_nm = straightened(z)[1] * period_nm / (2 * np.pi)
assert delta_nm < period_nm / 2
kramers_cm2s = d0_cm2s * kramers_diffusivity(z)


def log_d(beta):                 # fixed friction, so D0 varies as 1/beta
    return np.log(cell_average_diffusivity(beta * amp_eV) / beta)


beta, h = 1 / kT_eV, 1e-3
slope_eV = -(log_d(beta + h) - log_d(beta - h)) / (2 * h)
app_eV = kT_eV + 2 * amp_eV * i1(z) / i0(z)
assert abs(slope_eV - app_eV) < 1e-6

print("Example: N under In film on GaN(0001)")
print(f"  barrier 2A = {barrier_eV:.2f} eV, A = {amp_eV:.2f} eV")
print(f"  period a = {period_nm:.2f} nm, T = {temp_K:.0f} K")
print(f"  D0 = {d0_cm2s:.1e} cm2/s")
print(f"  kT = {kT_eV:.5f} eV, z = A/kT = {z:.4f}")
print(f"  I0(z) = {i0(z):.4f}, I1(z) = {i1(z):.4f}")
print(f"  D/D0 = {ratio:.5f}")
print(f"  D = {d_cm2s:.3e} cm2/s = {d_cm2s * 1e-4:.3e} m2/s")
print(f"  equivalent total hop rate 2D/a^2 = {hop_rate:.3e} 1/s")
print(f"  terrace = {terrace_nm:.0f} nm, L^2/(2D) = {terrace_time:.3e} s")
print(f"  largest |u - x| = {delta_nm:.4f} nm")
print(f"  Kramers D = {kramers_cm2s:.3e} cm2/s")
print(f"  Kramers D / D = {kramers_cm2s / d_cm2s:.4f}")
print(f"  Arrhenius slope = {app_eV:.4f} eV")

# ---- neglected effect: inertia
mass = mass_u * const.atomic_mass
thermal_v = np.sqrt(const.k * temp_K / mass)
length = period_nm * 1e-9 / (2 * np.pi)
friction_rate = const.k * temp_K / (mass * d0_cm2s * 1e-4)
omega = np.sqrt(amp_eV * const.e / mass) / length
damping = friction_rate * length / thermal_v
inertia = inertial_ratio(z, damping) / ratio
assert abs(inertial_ratio(z, damping, 16) / ratio - inertia) < 1e-4
assert abs(inertial_ratio(z, 100.0) / ratio - 1) < 1e-3
half = friction_rate / (2 * omega)
kramers_inertia = (np.sqrt(1 + half**2) - half) * 2 * half
# the Kramers factor is a high-barrier result, hence the 3 percent
assert abs(inertia - kramers_inertia) < 0.03

# ---- neglected effect: quantum motion (harmonic well, parabolic barrier)
quantum = const.hbar * omega / (const.k * temp_K)
well = (1 / quantum) / np.sum(np.exp(-(np.arange(2000) + 0.5) * quantum))
below = quad(lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e / quantum)),
             -3, 0, epsabs=1e-11, limit=200)[0]
above = quad(lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e / quantum)),
             0, 40, epsabs=1e-11, limit=200)[0]
tunnel = well * (below + above)
assert abs(tunnel - (1 + quantum**2 / 12)) < quantum**4 / 50

# ---- neglected effect: friction that varies along the path
eps = 0.3
varied = i0(z) / (i0(z) + eps * i1(z))
assert abs(density_wave_diffusivity(z, eps) / ratio / varied - 1) < 1e-4

# ---- neglected effect: second dimension, same barrier and hop length
strength = barrier_eV / 4 / kT_eV


def hexagonal(s, t):
    return -strength * (np.cos(s) + np.cos(t) + np.cos(s + t))


h = 1e-3
v_ss = (hexagonal(np.pi + h, 0) + hexagonal(np.pi - h, 0)
        - 2 * hexagonal(np.pi, 0)) / h**2
v_tt = (hexagonal(np.pi, h) + hexagonal(np.pi, -h)
        - 2 * hexagonal(np.pi, 0)) / h**2
v_st = (hexagonal(np.pi + h, h) - hexagonal(np.pi + h, -h)
        - hexagonal(np.pi - h, h) + hexagonal(np.pi - h, -h)) / (4 * h**2)
assert v_ss * v_tt - v_st**2 < 0          # a true saddle point
saddle_eV = (hexagonal(np.pi, 0) - hexagonal(0, 0)) * kT_eV
assert abs(saddle_eV - barrier_eV) < 1e-10
striped = surface_diffusivity(lambda s, t: z * np.cos(s), (1, 0))
assert abs(striped / ratio - 1) < 1e-4    # stripes give the line result
hex_x = surface_diffusivity(hexagonal, (1, 0))
hex_y = surface_diffusivity(hexagonal, (0, 1))
assert abs(hex_x / hex_y - 1) < 1e-3
assert abs(surface_diffusivity(hexagonal, (1, 0), 8) / hex_x - 1) < 1e-3

# ---- uncertain input: the barrier
step_eV = 0.05
higher = cell_average_diffusivity((barrier_eV + step_eV) / 2 / kT_eV) / ratio
lower_b = cell_average_diffusivity((barrier_eV - step_eV) / 2 / kT_eV) / ratio

print("Neglected effects, as factors on D")
print(f"  N mass = {mass_u} u, friction rate = {friction_rate:.3e} 1/s")
print(f"  well frequency = {omega:.3e} rad/s")
print(f"  friction rate / well frequency = {friction_rate / omega:.3f}")
print(f"  inertia (Klein-Kramers): {inertia:.4f}")
print(f"  hbar omega/kT = {quantum:.4f}")
print(f"  quantum motion, no friction: {tunnel:.4f}")
print(f"  friction +-{eps * 100:.0f} %, high at top: {varied:.4f}")
print(f"  hexagonal surface, same barrier: {hex_x / ratio:.4f}")
print(f"  barrier higher by {step_eV:.2f} eV: {higher:.4f}")
print(f"  barrier lower by {step_eV:.2f} eV: {lower_b:.4f}")
print("every check passed")
```

Output:

```
D/D0: z, formula, density-wave decay
  0.5  0.884176  0.884177
  1.0  0.623860  0.623861
  2.0  0.192437  0.192437
  5.0  0.001348  0.001348
Simulation, z = 1.5, 20000 walkers
  D/D0 from u: 0.3775 +- 0.0052
  D/D0 formula: 0.3688
  right-flank mean shift of x: 0.536 +- 0.039 rad
  right-flank mean shift of u: -0.033 +- 0.038 rad
Example: N under In film on GaN(0001)
  barrier 2A = 0.50 eV, A = 0.25 eV
  period a = 0.32 nm, T = 850 K
  D0 = 5.0e-05 cm2/s
  kT = 0.07325 eV, z = A/kT = 3.4131
  I0(z) = 6.8595, I1(z) = 5.7375
  D/D0 = 0.02125
  D = 1.063e-06 cm2/s = 1.063e-10 m2/s
  equivalent total hop rate 2D/a^2 = 2.075e+09 1/s
  terrace = 50 nm, L^2/(2D) = 1.176e-05 s
  largest |u - x| = 0.0942 nm
  Kramers D = 1.163e-06 cm2/s
  Kramers D / D = 1.0948
  Arrhenius slope = 0.4915 eV
Neglected effects, as factors on D
  N mass = 14.007 u, friction rate = 1.009e+14 1/s
  well frequency = 2.577e+13 rad/s
  friction rate / well frequency = 3.916
  inertia (Klein-Kramers): 0.9505
  hbar omega/kT = 0.2315
  quantum motion, no friction: 1.0045
  friction +-30 %, high at top: 0.7994
  hexagonal surface, same barrier: 2.2549
  barrier higher by 0.05 eV: 0.5616
  barrier lower by 0.05 eV: 1.7577
every check passed
```
